# Optical spin polarization of photoelectrons from unstrained and strained GaAs

## Problem

Circularly polarized light travels along $+z$ in p-type GaAs, each photon carrying angular momentum $+\hbar$ along $z$. It lifts electrons from the top of the valence band to the conduction-band minimum. Let $N_\uparrow$ and $N_\downarrow$ be the excitation rates into the two spin states along $+z$, and

$$P=\frac{N_\uparrow-N_\downarrow}{N_\uparrow+N_\downarrow}.$$

The conduction minimum is an s-like orbital $S$. The valence top is built from p-like orbitals $X,Y,Z$, split by spin-orbit coupling into a $J=3/2$ quartet and, lower by $\Delta$, a $J=1/2$ pair.

1. Find $P$ from the states at $k=0$.
2. Heavy and light holes have different densities of states, and at $k\neq0$ their spins are tied to $\mathbf k$, not to the light. Does this change $P$ at threshold?
3. The crystal is strained equally along $x$ and $y$. Find the band edges and $P$ at the new threshold, for compression and for tension.
4. Evaluate a 100 nm GaAs layer grown on GaAsP with 30 percent phosphorus. How close to threshold must the light be, and how much polarization survives until emission?

Assume that the surface has negative electron affinity: the vacuum level lies below the conduction minimum inside the crystal, so that band-edge electrons can leave. Spin is conserved in crossing the surface.

## Solution

### 1. Rates at the zone centre

The orbitals with $L_z=+1,0,-1$ are $-(X+iY)/\sqrt2$, $Z$ and $(X-iY)/\sqrt2$. The state with $m_J=3/2$ is the first of these with spin up. Applying $J_-=L_-+S_-$ gives $\sqrt3\,|\tfrac32,\tfrac12\rangle=\sqrt2\,Z\!\uparrow-\tfrac{1}{\sqrt2}(X+iY)\!\downarrow$. The negative-$m_J$ states follow in the same way, and the $J=1/2$ states by orthogonality:

$$|\tfrac32,-\tfrac32\rangle=\tfrac1{\sqrt2}(X-iY)\!\downarrow,$$
$$|\tfrac32,-\tfrac12\rangle=\sqrt{\tfrac23}\,Z\!\downarrow+\tfrac1{\sqrt6}(X-iY)\!\uparrow,$$
$$|\tfrac12,-\tfrac12\rangle=\tfrac1{\sqrt3}Z\!\downarrow-\tfrac1{\sqrt3}(X-iY)\!\uparrow.$$

States with $m_J=\pm3/2$ are called heavy holes, those with $J=3/2$, $m_J=\pm1/2$ light holes.

Absorption is driven by $\mathbf e\cdot\mathbf p$ with $\mathbf e=(\hat x+i\hat y)/\sqrt2$. This operator leaves spin alone, and cubic symmetry gives $\langle S|p_i|X_j\rangle=p\,\delta_{ij}$. In units of $p$, the orbital amplitudes are therefore

$$X-iY:\ \frac{1+i(-i)}{\sqrt2}=\sqrt2,\qquad X+iY:\ \frac{1+i\cdot i}{\sqrt2}=0,\qquad Z:\ 0 .$$

States with positive $m_J$ contain $X+iY$ and $Z$ alone and do not absorb. The other three give the rates

$$\text{heavy}\to\,\downarrow:\ \Big(\tfrac{\sqrt2}{\sqrt2}\Big)^2=1,\qquad
\text{light}\to\,\uparrow:\ \Big(\tfrac{\sqrt2}{\sqrt6}\Big)^2=\tfrac13,\qquad
\text{split-off}\to\,\uparrow:\ \Big(\tfrac{\sqrt2}{\sqrt3}\Big)^2=\tfrac23 .$$

At threshold the split-off pair is out of reach, so

$$P=\frac{\tfrac13-1}{\tfrac13+1}=-\frac12 .$$

The magnitude is 50 percent. The minus sign says that the spins point against the photon angular momentum. Electrons emitted backwards, along $-z$, have this spin along their direction of motion. Reversing the circular polarization reverses $P$.

If the split-off pair took part with equal weight, the up rate would be $\tfrac13+\tfrac23=1$, equal to the down rate, and $P$ would vanish. The light acts on orbital motion; spin-orbit splitting is what lets the photon energy select a spin.

### 2. Why the density of states does not spoil the result

Just above threshold the electrons come from small but nonzero $\mathbf k$. Write $\kappa=\hbar^2k^2/2m_0$, with $m_0$ the free-electron mass, and let the conduction energy rise as $\kappa/m_c$, with $m_c$ in units of $m_0$. A valence band falls as $\kappa K$, where $K$ depends on band and direction. An excess photon energy $E$ fixes $\kappa=E/(1/m_c+K)$. The joint density of states per solid angle is proportional to $k^2\,dk/dE$, hence to $\sqrt E\,(1/m_c+K)^{-3/2}$.

Take first $\mathbf k$ along $z$. There $K=\gamma_1-2\gamma_2$ for heavy and $\gamma_1+2\gamma_2$ for light holes, with $\gamma_i$ the Luttinger parameters. For $\gamma_1=7.0$, $\gamma_2=2.1$ and $m_c=0.067$, the heavy-to-light ratio of joint densities is

$$r=\left(\frac{14.93+11.2}{14.93+2.8}\right)^{3/2}=1.789,\qquad P=-\frac{3r-1}{3r+1}=-68.6\ \%.$$

This differs from 50 percent, but other directions compensate. The compensation is explicit for heavy holes in an isotropic model. Let $\mathbf k$ make an angle $\theta$ with $z$. The heavy states now have $m=\mp3/2$ along $\mathbf k$, with orbitals $(\mathbf e_1\mp i\mathbf e_2)/\sqrt2$, where $\mathbf e_1=(\cos\theta,0,-\sin\theta)$ and $\mathbf e_2=\hat y$. Their amplitudes are $(\cos\theta\pm1)/2$. The total rate is

$$\frac{(1+\cos\theta)^2+(1-\cos\theta)^2}{4}=\frac{1+\cos^2\theta}{2}.$$

The difference of up and down rates, measured along $\mathbf k$, is $[(1-\cos\theta)^2-(1+\cos\theta)^2]/4=-\cos\theta$. Its projection on $z$ is $-\cos^2\theta$. Since $\cos^2\theta$ averages to $1/3$ over the sphere, $P=(-1/3)/(2/3)=-1/2$ for heavy holes alone.

The result also holds for warped cubic bands, provided that terms odd in $\mathbf k$ and admixture of the split-off pair are neglected. For one band, add the projectors on its two spin states over all directions, weighted by the joint density of states. This gives a $4\times4$ matrix $M$ in the $J=3/2$ space that is unchanged by every cubic rotation. Three rotations determine it:

- A quarter turn about $z$ multiplies the four $m_J$ states by four different phases $e^{-im_J\pi/2}$. Invariance forbids elements between them, so $M$ is diagonal.
- A half turn about $x$ exchanges $m_J$ and $-m_J$. Their diagonal elements are equal, so $M=a+b'J_z^2$.
- A rotation taking $z$ into $x$ requires $b'J_z^2=b'J_x^2$. These matrices differ, so $b'=0$.

Thus $M$ is a multiple of the identity. Summed over directions, each band contains the four zone-centre states equally and gives $-1/2$ by itself, whatever its mass. A thermal occupation depending on energy alone has the same cubic symmetry and changes nothing. Direction averages with $\gamma_3=2.9$ and the split-off band included give $-50.00$ percent at threshold for each band separately.

Farther from threshold the split-off admixture enters. With $\Delta=0.34$ eV, $P$ is $-49.91$ percent at 50 meV excess and $-49.61$ percent at 100 meV. These values take the conduction states as purely s-like; their mixing with valence states at finite $\mathbf k$ lowers the magnitude at 100 meV by a further 0.2 to 0.3 percentage points.

### 3. Strain separates the two spin channels

Let $\varepsilon_\parallel$ be the strain along $x$ and $y$. The surface normal to $z$ is free, so its stress vanishes:

$$C_{11}\varepsilon_{zz}+2C_{12}\varepsilon_\parallel=0,\qquad \varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\varepsilon_\parallel .$$

The deformation potential $b$ is defined by the orbital splitting $E_X-E_Z=3b(\varepsilon_\parallel-\varepsilon_{zz})$. With

$$\delta=2b(\varepsilon_\parallel-\varepsilon_{zz}),$$

this splitting is $3\delta/2$. Measured from their mean, the energies are $+\delta/2$ for $X,Y$ and $-\delta$ for $Z$. The common shift of all three is included in the gap below.

With spin-orbit coupling included, take as zero of energy the $J=3/2$ level without this strain splitting. Heavy holes contain $X$ and $Y$ alone, so $E_h=+\delta/2$. Light holes have weight $2/3$ on $Z$ and $1/3$ on $X,Y$, which gives $-2\delta/3+\delta/6=-\delta/2$. The split-off state has weights $1/3$ and $2/3$; its strain shift is $-\delta/3+\delta/3=0$, and it stays at $-\Delta$. Strain also couples light and split-off states of equal $m_J$. For $m_J=-1/2$ the element is

$$\sqrt{\tfrac23}\,\tfrac1{\sqrt3}(-\delta)-\tfrac{1}{\sqrt6}\,\tfrac{1}{\sqrt3}\cdot2\cdot\tfrac\delta2=-\frac{\delta}{\sqrt2},$$

where the factor 2 is the squared norm of $X-iY$. The two levels satisfy $(E+\delta/2)(E+\Delta)=\delta^2/2$. The upper root is

$$E_l=\tfrac12\left[-\Delta-\tfrac\delta2+\sqrt{\left(\Delta-\tfrac\delta2\right)^2+2\delta^2}\,\right]\approx-\frac\delta2+\frac{\delta^2}{2\Delta}\quad(|\delta|\ll\Delta).$$

In GaAs $b<0$. Compression in the plane has $\varepsilon_\parallel<0<\varepsilon_{zz}$, so $\delta>0$ and heavy holes lie on top. Light at the first edge reaches that pair alone: $m_J=-3/2$ goes to spin down and $m_J=+3/2$ is dark. Hence

$$P=-1 .$$

The ideal limit is now 100 percent. Strain has not changed the heavy-hole matrix element; it has removed the light-hole channel of opposite spin from the photon's energy range.

For tension $\delta<0$ and light holes lie on top. Their mixing with split-off states preserves $m_J$. The $-1/2$ state still feeds spin up and the $+1/2$ state is still dark, so $P=+1$. The light-hole line is weaker, but its spin selection at $k=0$ is equally complete.

### 4. The strained layer

**Edges.** The following parameters are rough typical values. The lattice constants are 0.565 nm for GaAs and 0.545 nm for GaP. Linear interpolation gives the substrate $0.565-0.30\times0.020=0.559$ nm, a misfit of $-0.006/0.565=-1.06$ percent. Suppose that 80 percent of it is retained as strain. This fraction is an assumed input: the equilibrium critical thickness for dislocation formation at this misfit is only about 10 nm, so a 100 nm layer is partly relaxed and holds its remaining strain metastably. With $C_{11}=120$ GPa, $C_{12}=54$ GPa and $b=-1.8$ eV,

$$\varepsilon_\parallel=-0.00850,\qquad \varepsilon_{zz}=0.9\times0.00850=0.00765,$$
$$\delta=2(-1.8)(-0.01615)\ \text{eV}=58.1\ \text{meV}.$$

The heavy edge moves to $+29.1$ meV. The light edge is at $\tfrac12(-369.1+321.6)\approx-23.7$ meV, and the splitting is 52.8 meV. With hydrostatic deformation potential $-8.5$ eV, the gap between the conduction minimum and the $J=3/2$ reference level of part 3 rises by $-8.5(2\varepsilon_\parallel+\varepsilon_{zz})=0.079$ eV. The threshold is

$$1.42+0.079-0.029=1.470\ \text{eV},$$

or 843 nm. Gap narrowing by heavy doping is left out; each 20 meV of it would move the threshold about 12 nm to longer wavelength.

**Excess photon energy.** In the $X,Y,Z$ basis the valence Hamiltonian for direction $\mathbf n$ is $H_0-\kappa K(\mathbf n)$. Here $H_0$ holds spin-orbit coupling and strain, and

$$K_{ii}=(\gamma_1+4\gamma_2)n_i^2+(\gamma_1-2\gamma_2)(1-n_i^2),\qquad K_{ij}=6\gamma_3n_in_j\ (i\ne j).$$

Let $G$ be the gap between the conduction minimum and the $J=3/2$ reference level, which is the zero of $H_0$. The valence state reached by a photon has energy $G+\kappa/m_c-\hbar\omega$. Inserting this in its eigenvalue equation and collecting the terms in $\kappa$ gives

$$(H_0+\hbar\omega-G)\,u=\kappa B\,u,\qquad B=K+1/m_c .$$

One generalized eigenproblem per direction thus yields all contributing $\kappa>0$. With $q=\sqrt\kappa$, the transition energy has slope $2q\,u^\dagger Bu/u^\dagger u$. Dividing $q^2$ by this slope and multiplying by the normalized optical strength gives the weight $\tfrac12\sqrt\kappa\,|\mathbf e\cdot u|^2$ when $u^\dagger Bu=1$. The components of $\mathbf e\cdot u$ are the two spin amplitudes. Summing over directions gives

| Excess energy (meV) | $P$ (%) |
|---|---|
| 5 | −99.96 |
| 20 | −99.3 |
| 40 | −97.2 |
| 80 | −56.9 |
| 120 | −48.3 |

Light within 40 meV of threshold thus keeps the magnitude at about 97 percent or more at excitation. The table assumes purely s-like conduction states and a constant matrix element; mixing of conduction and valence states at finite $\mathbf k$ lowers the magnitudes by up to about half a percentage point. The initial loss is small for a definite reason. Motion at finite $\mathbf k$ admixes other states into the heavy pair through matrix elements proportional to $\kappa$. The wrong-spin amplitude is therefore of order $\kappa$, its rate of order $\kappa^2$, and for purely s-like conduction states $1-|P|$ grows as the square of the excess energy. Spin mixing in real conduction states adds a small term linear in the excess energy, noticeable only within a few meV of threshold, where the total loss is tiny. Doubling the excess from 0.5 to 1 meV multiplies the computed loss by 4.003.

The large drop between 40 and 80 meV spans the light-hole edge at 52.8 meV, where the opposite-spin channel opens. At 120 meV the magnitude is slightly below 50 percent. Fifty percent is not a lower bound on the magnitude: strain has removed the cubic symmetry used in part 2. The split-off band matters here. Under compression, strain mixes it into the light holes and raises their spin-up rate at $k=0$ from $1/3$ to about $0.46$. With this strain mixing alone removed, the same calculation gives $-60.6$ percent at 120 meV.

**Broadening and doping.** At 20 meV excess, Gaussian broadening of 10 meV rms changes $P$ from $-99.3$ to $-98.9$ percent. At 300 K and $5\times10^{18}$ holes per cm$^3$, the Fermi level lies within a few meV of the heavy-hole edge, so states at that edge are about half empty. Including this occupation leaves $P$ at $-98.9$ percent. The electron confinement energy, 0.56 meV, is small beside $k_BT=25.9$ meV.

**Escape.** Let electrons be generated uniformly at rate $g$ for $0<x<d$, leave freely at $x=0$, and be reflected at $x=d$. Recombination is neglected. For unit initial polarization, the spin density $s$ obeys

$$Ds''-\frac{s}{\tau_s}+g=0,\qquad s(0)=0,\quad s'(d)=0,$$

with $D$ the diffusion constant and $\tau_s$ the spin lifetime. Setting $\ell=\sqrt{D\tau_s}$,

$$s=g\tau_s\left[1-\frac{\cosh((d-x)/\ell)}{\cosh(d/\ell)}\right],\qquad Ds'(0)=g\ell\tanh(d/\ell).$$

The electron current is $gd$, so the retained fraction is

$$F=\frac{\tanh(d/\ell)}{d/\ell}.$$

For $D=40$ cm$^2$/s and $\tau_s=60$ ps, $\ell=490$ nm. The 100 nm layer retains $F=0.986$ and emits with $P=-97.5$ percent. The condition $s(0)=0$ treats the exit as infinitely fast; the finite thermal speed of the electrons would lower this magnitude by roughly 1 percentage point. An unstrained 1000 nm layer with the same $D$ and $\tau_s$ retains $0.474$ and emits with $-23.7$ percent. Uniform generation is a poor approximation at this thickness, since the absorption length near the edge is of order 1 µm; for light entering through the emitting face with an absorption length of 1 µm, the retained fraction is about 0.53 and the emitted polarization about $-27$ percent. Thickness and strain both differ in this comparison; an unstrained 100 nm layer would give $-50\times0.986=-49.3$ percent.

**Beside real photocathodes.** Strained GaAs layers on GaAsP are used as polarized electron sources near this wavelength. Their polarization is roughly 80 percent, while thick unstrained GaAs gives roughly 25 to 40 percent. The model is thus too favourable for the strained layer. One assumption that real devices break is free escape: electrons can be held near the surface before they leave. If they leave a well-mixed layer at rate $1/\tau_e$, spin balance gives $g=s/\tau_e+s/\tau_s$, and the polarization is multiplied by $1/(1+\tau_e/\tau_s)$. A residence time of 14 ps would lower 98.9 to 80 percent. This shows the size of the effect, not that it is the sole cause. Uneven strain relaxation, absorption tails broader than a Gaussian, and spin loss in the surface barrier may also contribute. Nonparabolic conduction bands and electron-hole attraction are left out as well.

## Numbers as computed

```
INPUTS (rough typical or chosen values)
Luttinger parameters: 7.0, 2.1, 2.9; conduction mass: 0.067 m0
gap: 1.42 eV; spin-orbit splitting: 0.34 eV
deformation potentials b, a: -1.8, -8.5 eV
C11, C12: 120.0, 54.0 GPa; lattice GaAs, GaP: 0.565, 0.545 nm
phosphorus fraction: 0.3; retained misfit: 0.8
temperature: 300.0 K; hole density: 5.0e+18 cm^-3
diffusion: 40.0 cm2/s; spin lifetime: 60 ps
layer thicknesses: 100 and 1000 nm
UNSTRAINED GaAs
rate heavy hole -3/2 to down: 1.0000
rate light hole -1/2 to up: 0.3333
rate split-off -1/2 to up: 0.6667
P from zone-centre rates: -50.00 %
P with split-off band at equal weight: 0.00 %
P at threshold, all directions: -50.00 %
P heavy-hole band alone: -50.00 %
P light-hole band alone: -50.00 %
joint density-of-states ratio r, k along z: 1.789
P for k along z only: -68.59 %
P at 50 meV excess: -49.91 %
P at 100 meV excess: -49.61 %
STRAINED LAYER
full misfit: -1.062 %
in-plane strain: -0.850 %
normal strain: 0.765 %
linear splitting delta: 58.1 meV
heavy-hole edge shift: 29.1 meV
light-hole edge shift: -23.7 meV
heavy-light splitting with split-off mixing: 52.8 meV
hydrostatic gap shift: 79.4 meV
threshold photon energy: 1.470 eV
threshold wavelength: 843 nm
P at threshold, compression: -100.00 %
P at threshold, equal and opposite strain: 100.00 %
loss ratio when excess doubles (0.5 to 1 meV): 4.003
P at 5 meV excess: -99.96 %
P at 20 meV excess: -99.30 %
P at 40 meV excess: -97.24 %
P at 80 meV excess: -56.89 %
P at 120 meV excess: -48.31 %
NEGLECTED EFFECTS
operating excess energy: 20 meV
thermal energy kT: 25.9 meV
rms level broadening: 10 meV
P with broadening: -98.91 %
Fermi level minus heavy-hole edge: 0.6 meV
P with broadening and hole filling: -98.86 %
spin diffusion length: 490 nm
retained spin, thin layer: 0.986
retained spin, thick layer: 0.474
P emitted, thin strained layer: -97.5 %
P emitted, thick unstrained layer: -23.7 %
electron confinement energy, thin layer: 0.56 meV
```
